# Shockley slip and stacking spins in 4H silicon carbide

**Setting.** In hexagonal silicon carbide every atom has four bonds, one along the $c$ axis and three slanted. Take each vertically bonded Si–C pair, repeated over the basal plane, as one layer. Its lateral position is A, B or C. In 4H the layers follow ABCB, repeated. Layer $j$ and layer $j+1$ are joined by slanted bonds across *glide plane* $j$.

Slip means that everything above one glide plane moves rigidly by a Shockley partial displacement, the shortest lateral vector joining two different stacking positions. The slip is complete over the area considered, the bounding dislocations are far away, no atoms are added or removed, and every atom must end with four bonds.

Zhdanov notation lists the lengths of successive runs of equal stacking steps, where a step is either A→B→C→A or its reverse.

## (a) Spins and displacements

**Question.** Assign a spin to each stacking step, find the sequence for 4H, and classify the partial displacements.

**Answer.** Let $\mathbf a_1,\mathbf a_2$ be basal lattice vectors of length $a$ at $120^\circ$, so that $\mathbf a_1\cdot\mathbf a_2=-a^2/2$. Define

$$\mathbf p_1=\frac{2\mathbf a_1+\mathbf a_2}{3}.$$

Positions A, B and C lie at $0$, $\mathbf p_1$ and $2\mathbf p_1$, up to lattice vectors. Since $3\mathbf p_1$ is a lattice vector, a position is an integer $L_j$ modulo 3, with A, B, C = 0, 1, 2. The spin of glide plane $j$ is

$$s_j\equiv L_{j+1}-L_j \pmod 3,\qquad s_j=\pm1 .$$

The value 0 is excluded. It would put the lower atom of one pair directly above the upper atom of the pair below, leaving one close neighbour where three slanted bonds are needed.

The spin belongs to the glide plane because the lateral offset between layers occurs there; the two atoms of a vertical bond share one lateral position. Slip by a partial displacement across the vertical bonds would separate those atoms sideways and break the required bonding.

For ABCBA the steps are A→B (+), B→C (+), C→B (−) and B→A (−). Hence 4H is

$$\cdots{+}{+}{-}{-}{+}{+}{-}{-}\cdots,$$

with Zhdanov symbol (22).

Subtracting lattice vectors from $\mathbf p_1$ gives two more vectors with the same effect on the stacking:

$$\mathbf p_2=\mathbf p_1-\mathbf a_1=\frac{-\mathbf a_1+\mathbf a_2}{3},\qquad
\mathbf p_3=\mathbf p_1-\mathbf a_1-\mathbf a_2=\frac{-\mathbf a_1-2\mathbf a_2}{3}.$$

Their squared lengths are

$$|\mathbf p_1|^2=\frac{4+1-2}{9}a^2,\quad
|\mathbf p_2|^2=\frac{1+1+1}{9}a^2,\quad
|\mathbf p_3|^2=\frac{1+4-2}{9}a^2,$$

all equal to $a^2/3$. These three vectors form class $t=+1$: each changes A to B, B to C and C to A. Their negatives form class $t=-1$. Taking $a=0.307$ nm as a working value, good to about two figures, the partial displacement is $a/\sqrt3=0.177$ nm.

## (b) The effect of one slip

**Question.** Find how a slip of class $t$ on plane $j$ changes the spins, and which class is allowed.

**Answer.** All layers above the plane move:

$$L_k\to L_k+t\quad(k\ge j+1),\qquad L_k\to L_k\quad(k\le j).$$

For a plane above $j$, both terms in $L_{k+1}-L_k$ gain $t$, which cancels. For a plane below $j$, neither term changes. On plane $j$ itself only the upper layer moves, so

$$s_j\to s_j+t\pmod 3 .$$

There are two cases. If $t=-s_j$, the new value is 0 and the slanted bonds are lost. If $t=s_j$, the new value is

$$2s_j\equiv2s_j-3s_j=-s_j\pmod3 .$$

Thus an allowed slip flips one spin and leaves all others unchanged. Its class must equal the spin before the slip. A second slip of the same class on the same plane is forbidden, because the spin has already changed sign.

## (c) Slip on one plane

**Question.** Find the Zhdanov sequence after one allowed slip, for every choice of glide plane in the 4H cell.

**Answer.** Take a pair of plus spins with its neighbours. Flipping the first member gives

$$
{-}{-}\;{+}{+}\;{-}{-}
\quad\longrightarrow\quad
{-}{-}{-}\;{+}\;{-}{-}.
$$

The flipped spin joins the run below it, which grows from two to three, and leaves a run of one. The crystal is now

$$\cdots22\;31\;22\cdots .$$

Flipping the second member gives

$$
{-}{-}\;{+}{+}\;{-}{-}
\quad\longrightarrow\quad
{-}{-}\;{+}\;{-}{-}{-},
$$

which reads 13 upwards and 31 downwards. The two minus planes give the same results with all signs reversed. These four cases exhaust the cell, so any single allowed slip creates a 31 sequence when the reading direction is left free. The Si and C faces of the crystal are not equivalent, so 31 and 13 remain distinguishable relative to the polar axis.

The fault has $3+1=4$ spins, as many as the 22 it replaces. Slip changes the order of the layers and not their number.

## (d) Slip on two adjacent planes

**Question.** Repeat the analysis for two adjacent planes, each slipped once. Does the result depend on which pair is chosen?

**Answer.** It does. Half of the adjacent pairs have equal spins and half have opposite spins.

*Equal spins.* Both planes need the same class of displacement, and the same vector can act on both. Flipping both plus spins gives

$$
{-}{-}\;{+}{+}\;{-}{-}
\quad\longrightarrow\quad
{-}{-}{-}{-}{-}{-}.
$$

Three runs of two have merged into one run of six. With the next run of two, the crystal reads

$$\cdots22\;62\;22\cdots .$$

The label 62 covers $6+2=8$ spins, or two 4H cells. The order of the slips does not matter, since each flips its own spin. The first creates 31 or 13; the second completes the run of six.

The vectors on the two planes may also differ within their class. Two equal vectors move the upper crystal by $2\mathbf p_1$. Two different ones can move it by $\mathbf p_1+\mathbf p_2=-\mathbf p_3$, because $\mathbf p_1+\mathbf p_2+\mathbf p_3=0$. The stacking is the same, but the total displacement and the strain field of the bounding dislocations are different.

The same displacement cannot continue onto the next plane on either side. Those planes carry the opposite spin, and by part (b) the slip would place atoms on top of each other.

*Opposite spins.* Now the planes need opposite classes. The result is

$$
{+}{+}\;{-}{-}
\quad\longrightarrow\quad
{+}\;{-}\;{+}\;{-},
$$

or $\cdots22\;1111\;22\cdots$. If the displacements are $\mathbf p_1$ and $-\mathbf p_1$, the crystal above both planes returns to its original position and only the layer between them has moved.

The statement that slip on two adjacent planes creates 62 therefore requires the two planes to have equal spins.

## (e) Cubic layers and thickness

**Question.** A layer is locally cubic if its two neighbours occupy different positions. Find the longest consecutive stretch of cubic layers in 4H and in the faults 31 and 62. Use the working value $c=1.005$ nm, also good to about two figures, to find the thickness of the longest run in each fault.

**Answer.** The neighbours of layer $j$ differ by

$$L_{j+1}-L_{j-1}=s_j+s_{j-1}.$$

This is zero for opposite spins and nonzero modulo 3 for equal spins. Cubic layers therefore lie between equal spins, and a run of $m$ spins contains $m-1$ of them. The longest stretch is one layer in 4H, two in 31 and five in 62.

A 4H cell has four layer spacings, so one spacing is $c/4=0.251$ nm. Counting one spacing per glide plane, the runs have thicknesses

$$3(0.2512)=0.754\ \text{nm},\qquad 6(0.2512)=1.507\ \text{nm}.$$

Cubic SiC has a smaller band gap than 4H, by very roughly 0.9 eV, and much of the difference lies in the conduction band. A cubic lamella can therefore hold electrons. A run only a few layers thick is not bulk cubic material, however, and its electron level cannot be read from the bulk band offset alone.

## (f) Energy of the faults

**Question.** Let the energy per lateral cell be

$$E=-\sum_{n=1}^{4}J_n\sum_j s_js_{j+n}.$$

Find the energies of 31, 62 and 1111 relative to 4H. Evaluate them for $J_1=2.5$ meV, $J_2=-2.0$ meV and $J_3=J_4=0$.

**Answer.** A product $s_js_{j+n}$ changes if one of its spins is flipped, and is unchanged if both or neither are. A changed product $q$ becomes $-q$, which raises the energy by $2J_nq$. With $Q_n$ the sum of the original products that change,

$$\Delta E=2\sum_{n=1}^4J_nQ_n .$$

Number the spins so that $s_0=s_1=+$, $s_2=s_3=-$, with period four. For 31, flip $s_0$. Its neighbours at distances one to four give

$$\begin{aligned}
Q_1&=s_0(s_1+s_{-1})=1-1=0,\\
Q_2&=s_0(s_2+s_{-2})=-1-1=-2,\\
Q_3&=s_0(s_3+s_{-3})=-1+1=0,\\
Q_4&=s_0(s_4+s_{-4})=1+1=2.
\end{aligned}$$

For 62, flip $s_0$ and $s_1$. The product $s_0s_1$ is unchanged, so

$$\begin{aligned}
Q_1&=s_{-1}s_0+s_1s_2=-2,\\
Q_2&=s_0(s_2+s_{-2})+s_1(s_3+s_{-1})=-4,\\
Q_3&=s_0(s_3+s_{-3})+s_1(s_4+s_{-2})=0,\\
Q_4&=s_0(s_4+s_{-4})+s_1(s_5+s_{-3})=4.
\end{aligned}$$

For 1111, flip $s_1$ and $s_2$. The changed nearest-neighbour products are now $s_0s_1$ and $s_2s_3$, both $+1$, so $Q_1=2$. At distance two all four products are $-1$, so $Q_2=-4$. At distance three,

$$Q_3=s_1(s_4+s_{-2})+s_2(s_5+s_{-1})=(1-1)+(-1+1)=0,$$

and at distance four all four products are $+1$, so $Q_4=4$. Therefore

$$\begin{aligned}
\Delta E_{31}&=-4J_2+4J_4,\\
\Delta E_{62}&=-4J_1-8J_2+8J_4,\\
\Delta E_{1111}&=4J_1-8J_2+8J_4.
\end{aligned}$$

The numerical values are

$$\Delta E_{31}=8.0,\quad
\Delta E_{62}=-10+16=6.0,\quad
\Delta E_{1111}=10+16=26.0\ \text{meV}.$$

The cell area is $\sqrt3a^2/2=0.0816\ \text{nm}^2$. Dividing by it gives about 16, 12 and 51 mJ/m², respectively.

Within this model the second slip of an equal pair changes the energy by

$$\Delta E_{62}-\Delta E_{31}=-4(J_1+J_2)+4J_4=-2.0\ \text{meV}.$$

It lowers the cost because $J_1>|J_2|$ here. The 1111 fault costs $8J_1=20$ meV more than 62: it creates unequal nearest neighbours, while 62 removes them. With $J_4=0$ and $J_2<0$, the cost of 62 falls to zero at $J_1=2|J_2|=4$ meV. Beyond that point 4H is no longer stable against this fault in the model.

A fourth-neighbour coupling of 0.1 meV would raise the three costs by 0.4, 0.8 and 0.8 meV. That is 5%, 13% and 3% of the values above.

## (g) Electron capture in n-type material

**Question.** The energy in (f) omits electrons captured by the fault. Treat the fault as a thin sheet with a level at energy $D$ below the bulk Fermi level, in material with uniform donor density $N$ and permittivity $\varepsilon$. Neglect temperature and the kinetic energy of filling the level. Find the captured density and the energy gain. Evaluate them for $N=10^{19}\ \text{cm}^{-3}$, relative permittivity 9.7, and $D=0.25$ eV for 31 and 0.50 eV for 62.

**Answer.** Let $n$ electrons per area be captured. They leave ionised donors in a depletion layer of width $W$ on each side. Neutrality requires $2NW=n$, so $W=n/(2N)$. At distance $x$ from the sheet the field magnitude is

$$F(x)=\frac{eN(W-x)}{\varepsilon}.$$

The field energy of both sides is

$$2\int_0^W\frac{\varepsilon F^2}{2}\,dx
=\frac{e^2N^2W^3}{3\varepsilon}
=\frac{e^2n^3}{24\varepsilon N}.$$

With $D$ in joules, the total energy change per area is

$$U(n)=-nD+\frac{e^2n^3}{24\varepsilon N}.$$

Setting $dU/dn=0$ gives

$$D=\frac{e^2n_s^2}{8\varepsilon N},\qquad
n_s=\frac{\sqrt{8\varepsilon ND}}{e}.$$

The second derivative, $e^2n/(4\varepsilon N)$, is positive, so this is a minimum. The condition says that filling stops when the band bending $e^2NW^2/(2\varepsilon)$ has raised the level to the bulk Fermi level. There the field energy is $n_sD/3$, and

$$U(n_s)=-n_sD+\tfrac13n_sD=-\tfrac23n_sD .$$

For 62, $D=8.01\times10^{-20}$ J and $\varepsilon=8.59\times10^{-11}$ F/m. These give

$$n_s=1.46\times10^{17}\ \text{m}^{-2}=1.46\times10^{13}\ \text{cm}^{-2},$$

$$\tfrac23n_sD=\tfrac23(1.46\times10^{17})(8.01\times10^{-20})\ \text{J/m}^2=7.8\ \text{mJ/m}^2 .$$

For 31 the captured density is $1.04\times10^{13}\ \text{cm}^{-2}$ and the gain is 2.8 mJ/m². Capture offsets 66% of the 62 cost found in (f), but 18% of the 31 cost.

At fixed $D$ the gain grows as $\sqrt N$. The 62 cost is cancelled at

$$N=10^{19}\left(\frac{11.78}{7.82}\right)^2\text{cm}^{-3}
\approx2\times10^{19}\ \text{cm}^{-3}.$$

This is an estimate of scale. Since the gain varies as $N^{1/2}D^{3/2}$, the cancelling density varies as $D^{-3}$. A level 20% shallower would raise it by a factor $0.8^{-3}\approx2$.

## (h) Comparison with real material

**Question.** State which conclusions survive in a real 4H-SiC device and which depend on the model.

**Answer.** The spin rule and the sequences follow from geometry and fourfold bonding. Taken at face value, the working lattice lengths give a layer spacing 0.2% above that of ideal tetrahedra with the same $a$; an error of 1% in each length could change this figure by up to two percentage points. A distortion of that size leaves the bond connections unchanged.

The energies are less secure. The couplings are round illustrative values, not fitted to SiC, and the level depths are rough. A donor density of $10^{19}\ \text{cm}^{-3}$ belongs to heavily doped n-type substrates and contact layers; the drift layers of power devices are doped lower by several orders of magnitude. Double Shockley faults are known to form in heavily n-type 4H-SiC during high-temperature processing, which agrees in direction with part (g). At 1300 K the thermal energy is 0.112 eV, or 22% of the 62 level depth, so the zero-temperature filling is a crude assumption there. Heating also lowers the bulk Fermi level relative to the band edge, which reduces $D$, while thermal occupation of higher states in the fault partly offsets the loss. The value of $D$ used in (g) therefore cannot simply be carried over to processing temperatures. Filling the level costs about 0.03 eV at the top of the occupied states, for a rough in-plane mass of $0.4m_e$ and three valleys. The depletion width on each side is 7.3 nm, less than two mean donor spacings of 4.6 nm, so the uniform donor charge is also approximate. The 62 lamella is itself 1.5 nm thick, about a fifth of that width, so treating it as a thin sheet is a further approximation. The model also omits spontaneous polarisation. 4H is polar along $c$ and cubic SiC is not, so the two faces of the lamella carry opposite bound charges. For a rough polarisation of 0.01 to 0.02 C/m², comparable to the captured charge $en_s=0.023$ C/m², the unscreened potential drop across 1.5 nm is about 0.2 to 0.35 V. That tilts the well and is not small beside $D$. A 20% error in $D$ alone changes the cancelling density by a factor of about two, as found in (g), and these effects shift it as well. It should be read as an order of magnitude.

In a bipolar device under forward bias, single Shockley faults can expand while electrons and holes are both injected. The equilibrium calculation in (g) does not describe that state. Nor does a negative total fault energy ensure expansion: the bounding partial dislocations must also overcome their resistance to motion, which is absent from this model. The numerical output lists the layer sequences and the main numbers used above.

## Table of computed values

```
perfect: layers 8-20 ABCBABCBABCBA
  spins on planes 8-19 ++--++--++--
  Zhdanov runs, whole chain: 2 2 2 2 2 2 2 2 2 2 2 2 2 2 2 2
one slip: layers 8-20 ABCBACACBCACB
  spins on planes 8-19 ++---+--++--
  Zhdanov runs, whole chain: 2 2 2 2 2 3 1 2 2 2 2 2 2 2 2 2
equal pair: layers 8-20 ABCBACBACABAC
  spins on planes 8-19 ++------++--
  Zhdanov runs, whole chain: 2 2 2 2 2 6 2 2 2 2 2 2 2 2
opposite pair: layers 8-20 ABCBABABABCBA
  spins on planes 8-19 ++--+-+-++--
  Zhdanov runs, whole chain: 2 2 2 2 2 2 1 1 1 1 2 2 2 2 2 2 2 2
slipped planes: one 12; equal pair 12,13; opposite pair 13,14
longest cubic stretch in 4H, 31, 62 (layers): 1 2 5
lattice lengths a, c: 0.307, 1.005 nm
partial displacement: 0.1772 nm
layer spacing: 0.2512 nm
thickness of runs 3 and 6: 0.754, 1.507 nm
lateral cell area: 0.08162 nm^2
couplings J1, J2: 2.5, -2.0 meV
fault 31: 8.0 meV per cell = 15.70 mJ/m^2
fault 62: 6.0 meV per cell = 11.78 mJ/m^2
fault 1111: 26.0 meV per cell = 51.04 mJ/m^2
test coupling J4: 0.1 meV
J4 shifts of 31, 62, 1111 (meV per cell): 0.4 0.8 0.8
layer spacing / a: actual 0.8184, ideal 0.8165
spacing departure from ideal: 0.23 %
donor density: 1.0e+19 cm^-3
relative permittivity: 9.7
31 level depth: 0.25 eV
31 captured electrons: 1.04e+13 cm^-2
31 capture energy gain: 2.76 mJ/m^2
62 level depth: 0.50 eV
62 captured electrons: 1.46e+13 cm^-2
62 capture energy gain: 7.82 mJ/m^2
gain / fault cost for 31, 62: 0.18 0.66
donor density cancelling 62 cost: 2.27e+19 cm^-3
in-plane mass and valley count: 0.4 m_e, 3
neglected band filling in 62: 0.029 eV
thermal energy at 1300 K: 0.112 eV
depletion width on each side of 62: 7.32 nm
mean donor spacing: 4.64 nm
```
